# Oxygen allowance of a thin alumina-forming alloy foil

## Problem

A flat alloy foil has thickness $t=50$ µm and density $\rho=7.2$ g/cm³, both measured cold and before oxidation. It contains 5 wt% aluminium. In hot oxidizing gas both broad faces grow a layer of Al₂O₃, and the foil is to be taken out of use when its mean aluminium content has fallen to 1 %. This end point is given, not derived from a theory of protection.

(a) How much oxygen may each face take up, per unit area of that face, if both percentages are referred to the initial mass of the foil?

(b) How does the answer change if the final 1 % is the weight percentage in the alloy that remains?

(c) The scale meets the surface of the alloy, not its mean. Let the oxygen uptake $w$ per face follow the parabolic law $w^2=ks$, where $s$ is time, with $k=10^{-12}$ g² cm⁻⁴ s⁻¹, and let aluminium diffuse in the alloy with $D=10^{-9}$ cm²/s. Both are rough values for 1100 °C. How long does the depletion take, and by how much does the allowance fall if the surface content must not drop below 1 %?

Assume that all the oxygen taken up is bound to aluminium, that the scale adheres, and that edges are negligible. Contents are written as mass fractions, $c_0=0.05$ and $c_1=0.01$, with $\Delta c=c_0-c_1=0.04$. The relations below are homogeneous in mass, length and time, so they keep the same form in atomic units.

## First estimate by scaling

Each face draws on half the foil, a depth $h=t/2=25$ µm. The aluminium available to it per unit area is of order $\rho h\,\Delta c$. Oxygen and aluminium atoms have masses of the same order and combine in comparable numbers, so the mass ratio of oxygen to aluminium in the oxide is set to one:

$$w_{\rm est}=\rho h\,\Delta c=7.2\times 2.5\times10^{-3}\times0.04\ \text{g/cm}^2=0.72\ \text{mg/cm}^2 .$$

The corresponding growth time is

$$s_{\rm est}=\frac{w_{\rm est}^2}{k}=\frac{(7.2\times10^{-4})^2}{10^{-12}}\ \text{s}\approx5.2\times10^5\ \text{s}\approx144\ \text{h}.$$

Diffusion across the half-foil takes a time of order $h^2/D=6250$ s, or 1.74 h. Since this is much shorter, the aluminium profile should be nearly flat by the end of the depletion. The content difference then left between centre and surface, relative to the total change $\Delta c$, should be of the order of the ratio of the two times:

$$\Delta c\,\frac{h^2/D}{s_{\rm est}}\approx4\ \text{wt\%}\times\frac{1.74}{144}\approx0.05\ \text{wt\%}.$$

The estimate leaves open the numerical factors in both results.

## Exact solution of the mass balance

**(a) Initial-mass reference.** A piece of foil with face area $A$ has initial mass $\rho At$. With both contents referred to this mass, the aluminium released is

$$\rho At\,c_0-\rho At\,c_1=\rho At\,\Delta c .$$

The two faces are equivalent, so each receives half. Division by $A$ gives the aluminium supplied per unit area of one face,

$$a=\frac{\rho t\,\Delta c}{2}=\rho h\,\Delta c .$$

In Al₂O₃ two aluminium atoms bind three oxygen atoms. With molar masses $M_{\rm O}=15.999$ g/mol and $M_{\rm Al}=26.9815$ g/mol, the mass of oxygen bound per mass of aluminium is

$$r=\frac{3M_{\rm O}}{2M_{\rm Al}}=\frac{47.997}{53.963}=0.8894 .$$

The oxygen allowance per face is therefore

$$w=ra=\frac{r\rho t\,\Delta c}{2}. \tag{1}$$

The foil weighs $7.2\times50\times10^{-4}$ g/cm² $=36.00$ mg/cm². Four percent of this is 1.44 mg/cm² of aluminium, or 0.72 mg/cm² per face, and

$$w=0.8894\times0.72\ \text{mg/cm}^2=0.640\ \text{mg/cm}^2 .$$

This is the allowance per face, equivalent to about 2400 oxygen atoms per Å². The two faces together take up 1.28 mg per cm² of foil. If one face were sealed, the other could use the whole reservoir and would be allowed this larger amount.

The oxygen makes up a mass share 0.4707 of the alumina. The scale thus weighs $0.640/0.4707=1.36$ mg/cm², and with a rough density of 3.98 g/cm³ it is 3.4 µm thick on each face.

In the limit $c_1\to0$, equation (1) gives the complete reservoir, $0.640\times5/4=0.80$ mg/cm². The stated end point leaves one fifth of the aluminium unused.

**(b) Remaining-alloy reference.** The alloy becomes lighter as aluminium leaves it. Let $x$ be the aluminium lost, as a fraction of the initial foil mass. The remaining aluminium is $c_0-x$ and the remaining alloy is $1-x$, in the same unit. The end point requires

$$\frac{c_0-x}{1-x}=c_1 .$$

Multiplication by $1-x$ gives $c_0-x=c_1-c_1x$. Collecting the terms in $x$ on one side gives $c_0-c_1=x(1-c_1)$, so that

$$x=\frac{\Delta c}{1-c_1}.$$

In case (a) the lost fraction was $\Delta c$. The allowance is larger by the ratio of the two:

$$w'=\frac{w}{1-c_1}=\frac{0.6404}{0.99}\ \text{mg/cm}^2=0.647\ \text{mg/cm}^2. \tag{2}$$

The figure 0.64 thus belongs to the initial-mass reference. A chemical analysis of the oxidized alloy, with the scale excluded, measures the content in the sense of (b), for which the allowance rounds to 0.65. Equivalently, a foil that has used the allowance of (a) still contains $0.01/0.96=1.04$ wt% aluminium by such an analysis. As $c_1\to0$ the two answers coincide, because an alloy without aluminium has zero content in either reference.

An inventory of the atoms in 1 cm² of foil, in which the number of Al₂O₃ units is found by a root search for the end point, gives the same 0.6404 and 0.6469 mg/cm².

**(c) Time and aluminium profile.** The parabolic law gives the time to depletion in the sense of (a):

$$s=\frac{w^2}{k}=\frac{(6.404\times10^{-4})^2}{10^{-12}}\ \text{s}=4.10\times10^5\ \text{s}\approx114\ \text{h}.$$

Differentiating $w^2=ks$ gives $2w\,dw/ds=k$. Since $a=w/r$, the aluminium flux into the scale is

$$J=\frac{da}{ds}=\frac1r\frac{dw}{ds}=\frac{k}{2rw}. \tag{3}$$

At the end of the depletion $J=8.78\times10^{-10}$ g cm⁻² s⁻¹.

Let $y$ be the distance from the midplane, and keep $h$, $\rho$ and $D$ fixed. Diffusion obeys $\partial c/\partial s=D\,\partial^2c/\partial y^2$. When $h^2/D\ll s$, the flux changes little during the time in which the profile adjusts. To leading order every depth then loses aluminium at the same rate. A half-foil of mass $\rho h$ per area loses $J$, hence $\partial c/\partial s=-J/(\rho h)$ and

$$\frac{\partial^2c}{\partial y^2}=-\frac{J}{\rho hD}.$$

By symmetry the slope vanishes at $y=0$. One integration gives $\partial c/\partial y=-Jy/(\rho hD)$, which at $y=h$ yields the correct outward flux $-\rho D\,\partial c/\partial y=J$. A second integration gives

$$c(y)=c_{\rm centre}-\frac{Jy^2}{2\rho hD}.$$

The difference between centre and surface is

$$c_{\rm centre}-c_{\rm surface}=\frac{Jh}{2\rho D}
=\frac{8.78\times10^{-10}\times2.5\times10^{-3}}{2\times7.2\times10^{-9}}
=1.52\times10^{-4}, \tag{4}$$

or 0.015 wt%. The mean of $y^2$ over the half-foil is $h^2/3$, so the mean content lies $Jh/(6\rho D)$ below the centre. It therefore lies above the surface by

$$\bar c-c_{\rm surface}=\frac{Jh}{2\rho D}-\frac{Jh}{6\rho D}=\frac{Jh}{3\rho D}.$$

If the surface must not fall below $c_1$, this excess remains in the foil when the end point is reached. The unused aluminium per face is $\rho h$ times the excess, and the oxygen it could have bound is $r$ times as much:

$$\delta w=r\rho h\,\frac{Jh}{3\rho D}=\frac{rJh^2}{3D}=\frac{kh^2}{6Dw}. \tag{5}$$

The last step uses (3). Here $w$ may be taken from (1), since the correction is small. The result is $\delta w=0.0016$ mg/cm², or 0.25 % of the allowance, so on the broad faces, away from edges, the mean content is an adequate criterion for these parameters. With $h$ and $\rho$ fixed, the contents here are those of (a). If the surface content is read as a local weight percentage, as in (b), and the foil is allowed to thin as aluminium leaves (by about 8 % for an iron–20 % chromium alloy with equal atomic volumes), $\delta w$ becomes 0.0014 mg/cm² and is to be subtracted from 0.647 mg/cm².

A numerical solution of the diffusion equation, started from a uniform 5 % and driven by the parabolic growth law, does not assume the parabolic profile. It gives a final centre-to-surface difference of 0.0153 wt%, against 0.0152 from (4), and the same $\delta w=0.00163$ mg/cm² as (5).

## Comparison

For the allowance, the scaling estimate of 0.72 mg/cm² is 12 % above the solution of (a). The whole difference is the factor $r=0.8894$ that was set to one. The time depends on the square of the uptake, so the estimate of 144 h is larger than 114 h by $1/r^2=1.26$.

For the profile, the estimate of 0.05 wt% is about three times too large. To see why, write the final flux as $J=k/(2rw)=w/(2rs)=a/(2s)$, using $k=w^2/s$. With $a=\rho h\,\Delta c$, equation (4) becomes

$$c_{\rm centre}-c_{\rm surface}=\frac{\Delta c}{4}\,\frac{h^2/D}{s}. \tag{6}$$

One factor $1/2$ arises because under parabolic growth the final flux is half its time average. The other comes from the shape of the profile. The overestimated time offsets part of this factor of four.

Equation (6) also shows what controls the flatness. Both $h^2/D$ and $s=w^2/k$ grow as $h^2$, so with the contents, $k$ and $D$ held fixed the final difference does not depend on foil thickness. Within this model a thicker foil lasts longer in proportion to $t^2$ and has just enough extra time to level its profile. This requires that growth stays parabolic and that the proportionally thicker scale, 14 µm on a 200 µm foil, still adheres. By (5), the relative loss $\delta w/w=kh^2/(6Dw^2)$ grows in proportion to $k/D$ as long as it is small. The mean-content criterion becomes inaccurate once $\delta w/w$ is no longer small, and (5) then understates the loss. At early times, $s\ll h^2/D$, the foil acts as a semi-infinite body with the profile $c_0-\delta\,\operatorname{erfc}\!\big(z/2\sqrt{Ds}\big)$ at depth $z$. Its flux $\rho D\delta/\sqrt{\pi Ds}$ must equal $J=\sqrt{k}/(2r\sqrt{s})$ from (3), so the surface lies a constant $\delta=\sqrt{\pi k/D}/(2r\rho)$ below $c_0$, here 0.44 wt%. When $\delta$ reaches $\Delta c$, at $D\approx1.2\times10^{-11}$ cm²/s for this $k$, the surface is at $c_1$ from the start, while (5) gives a loss of only 21 %. At 1200 °C, with a rough activation energy of 3.6 eV, $k$ is 7.9 times larger and the time falls to about 14 h. If $D$ were held at its 1100 °C value, (5) would give $7.9\times0.0016\approx0.013$ mg/cm², or 2 % of the allowance. Since $D$ also rises with temperature, this overstates the effect.

## The real foil

Alloys of iron, chromium and aluminium can form such alumina scales. Their chromium matters for the last item of the list below. Under the mean-content criterion, several neglected effects change the allowance, or its reading as a weight gain, by roughly one to three percent each:

- A thickness error of 1 µm changes $w$ by 0.013 mg/cm², or 2 %.
- On a 20 mm by 10 mm coupon the edges oxidize too. The same oxygen is spread over an area larger by the factor $1+0.05/20+0.05/10=1.0075$, which gives 0.636 mg/cm² of total surface. Under the surface criterion edges matter far more. Aluminium moves only $\sqrt{Ds}\approx0.2$ mm sideways, so an edge is supplied like a semi-infinite body and stays $\delta=0.44$ wt% below the interior. It reaches 1 % at 0.569 mg/cm², 11 % early, after 90 h. A corner of the coupon, where two edges meet, does so at 0.498 mg/cm², 22 % early, after 69 h.
- With a rough expansion coefficient of $1.5\times10^{-5}$ K⁻¹, the face area at 1100 °C is 3 % larger than when cold. Per hot area the allowance reads 0.620 mg/cm², although the amount of oxygen is unchanged.
- An assumed 50 nm of chromia formed before the alumina adds 0.008 mg/cm² of oxygen without using aluminium, provided the chromia persists. If aluminium from the alloy reduces it, its oxygen ends up in alumina and counts within the allowance.

The choice of end point matters as much: a shift of 0.1 wt% in $c_1$ moves $w$ by 0.016 mg/cm².

A failure of adherence can change the lifetime far more than these corrections do. Spalling does not alter how much oxygen the aluminium can bind, but lost flakes make the net weight gain smaller than the uptake, and bare metal oxidizes quickly again. If the whole scale came off once, at half the allowance, and regrew with the same $k$, the time would be $2(w/2)^2/k=s/2$, or 57 h instead of 114 h. With the errors assumed above, the allowance for the mean content is known to a few percent within this model, whereas the times also carry the full uncertainty of $k$, of the parabolic law and of the scale's adherence.

## Numbers as computed

```
Foil thickness: 50.0 um
Foil density: 7.20 g/cm3
Initial Al content: 5.0 wt%
Final Al content: 1.0 wt%
Molar mass O: 15.999 g/mol
Molar mass Al: 26.9815 g/mol
Foil mass per area: 36.00 mg/cm2
Al released, both faces: 1.4400 mg/cm2
Al released per face: 0.7200 mg/cm2
Oxygen-to-Al mass ratio r: 0.8894 (dimensionless)
Oxygen per face, initial-mass reference: 0.6404 mg/cm2
Same, from atom inventory: 0.6404 mg/cm2
Same, as O atoms: 2411 per A2
Oxygen, both faces together: 1.2808 mg/cm2
Oxygen per face, remaining-alloy reference: 0.6469 mg/cm2
Same, from atom inventory: 0.6469 mg/cm2
Oxygen mass share of alumina: 0.4707 (dimensionless)
Alumina density (rough): 3.98 g/cm3
Alumina scale thickness per face: 3.42 um
Growth constant k, 1100 C (rough): 1.0e-12 g2/cm4/s
Al diffusivity D, 1100 C (rough): 1.0e-09 cm2/s
Activation energy of k (rough): 3.6 eV
Time to depletion, 1100 C: 114 h
Growth constant ratio, 1200 C to 1100 C: 7.9 
Time to depletion, 1200 C: 14 h
Diffusion time h^2/D: 1.74 h
Al flux into scale at end: 8.78e-10 g/cm2/s
Centre-surface Al drop, formula: 0.0152 wt%
Centre-surface Al drop, simulation: 0.0153 wt%
Surface-criterion loss, formula: 0.00163 mg/cm2
Surface-criterion loss, simulation: 0.00163 mg/cm2
Coupon side a: 20 mm
Coupon side b: 10 mm
Oxygen per total coupon area with edges: 0.6356 mg/cm2
Thermal expansion coefficient (rough): 1.5e-05 1/K
Oxygen per hot face area, 1100 C: 0.6201 mg/cm2
Transient chromia layer (assumed): 50 nm
Chromia density (rough): 5.2 g/cm3
Extra oxygen in transient chromia: 0.0082 mg/cm2
Foil thickness error: 1.0 um
Oxygen change from thickness error: 0.0128 mg/cm2
```
